# Thomas-Fermi screening length of one donor carrier in a cubic supercell: a numerical check

```python
"""
Result under test: in linearised Thomas-Fermi (TF) theory one spin-unpolarised
carrier per cubic cell of side L screens its donor with the decay length
    lambda = C sqrt(a L),  C = sqrt(pi / (4 (3 pi^2)^(1/3))) = 0.504,
where a = (dielectric constant / effective mass) Bohr radii.
Scaled units inside the program: lengths in a, energies in the effective
Hartree (mass / dielectric constant^2 Hartree). Then hbar = mass = charge = 1.
k_F: Fermi wavevector, E_F: Fermi energy, kappa = 1/lambda.
The linear law is also compared with the full nonlinear TF equation, and the
effects that the model neglects are sized for a ZnO-like example.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_bvp
from scipy.optimize import brentq
from scipy.special import expit

pi = np.pi
C = np.sqrt(pi / (4 * (3 * pi**2) ** (1 / 3)))

# ---------- example: rough typical ZnO parameters, chosen cell ----------
mass, eps_static, eps_clamped, gap_eV = 0.28, 8.5, 3.7, 3.4
L_nm, temperature = 2.0, 300.0
bohr_nm = sc.physical_constants["Bohr radius"][0] * 1e9
hartree_eV = sc.physical_constants["Hartree energy in eV"][0]
a_nm = bohr_nm * eps_static / mass
unit_eV = hartree_eV * mass / eps_static**2
L = L_nm / a_nm
kF = (3 * pi**2) ** (1 / 3) / L
EF = kF**2 / 2
lam = C * np.sqrt(L)
kappa = 1 / lam
kT = sc.k * temperature / sc.e / unit_eV
alpha_per_eV = (1 - mass) ** 2 / gap_eV      # two-band estimate
alpha = alpha_per_eV * unit_eV


# ---------- screening length from numerical Fermi integrals ----------
def numerical_length(cell, thermal, spins=2, nonparabolicity=0.0):
    """Return (screening length, chemical potential) at one carrier per cell."""
    fermi_k = (3 * pi**2) ** (1 / 3) / cell
    scale = fermi_k**2 / 2
    k = np.linspace(0, 4 * fermi_k, 20001)
    energy = k**2 / 2
    if nonparabolicity > 0:
        energy = (np.sqrt(1 + 4 * nonparabolicity * energy) - 1) / (
            2 * nonparabolicity)

    def density(mu):
        occupation = expit((mu - energy) / thermal)
        return spins * np.sum(k**2 * occupation) * (k[1] - k[0]) / (2 * pi**2)

    mu = brentq(lambda x: density(x) * cell**3 - 1, 0.2 * scale, 3 * scale,
                xtol=1e-12 * scale)
    h = 1e-3 * scale
    slope = (density(mu + h) - density(mu - h)) / (2 * h)
    return 1 / np.sqrt(4 * pi * slope), mu


for cell in (0.3, L, 5.0):
    cold = 0.01 * ((3 * pi**2) ** (1 / 3) / cell) ** 2 / 2
    length, _ = numerical_length(cell, cold)
    # tolerance: residual thermal correction of order (0.01)^2
    assert abs(length / (C * np.sqrt(cell)) - 1) < 2e-4
lam_numeric, _ = numerical_length(L, 0.01 * EF)
lam_polarised, _ = numerical_length(L, 0.01 * EF, spins=1)
assert abs(lam_polarised / lam_numeric / 2 ** (1 / 3) - 1) < 2e-4
lam_warm, _ = numerical_length(L, kT)
assert abs(lam_warm / lam - 1 - pi**2 / 24 * (kT / EF) ** 2) < 4e-4
lam_nonpar, EF_nonpar = numerical_length(L, 0.01 * EF, nonparabolicity=alpha)
assert abs(lam_nonpar * np.sqrt(1 + 2 * alpha * EF_nonpar) / lam - 1) < 5e-4


# ---------- local exchange, from the curvature of the energy density ----------
def energy_density(n):
    q = (3 * pi**2 * n) ** (1 / 3)
    return n * (0.3 * q**2 - 3 * q / (4 * pi))


n0 = 1 / L**3
dn = 1e-3 * n0
curvature = (energy_density(n0 + dn) - 2 * energy_density(n0)
             + energy_density(n0 - dn)) / dn**2
lam_exchange = np.sqrt(curvature / (4 * pi))
assert abs((lam_exchange / lam) ** 2 - (1 - 1 / (pi * kF))) < 1e-5

# ---------- periodic density: Fourier series against Yukawa clouds ----------
# The donor is smeared by a Gaussian; outside it, a smeared Yukawa cloud is
# the point-donor cloud times exp((kappa*smear)^2/2).
smear = 0.08 * L
m = np.arange(-14, 15)
gx, gy, gz = np.meshgrid(m, m, m, indexing="ij")
G2 = (2 * pi / L) ** 2 * (gx**2 + gy**2 + gz**2)
coefficient = kappa**2 / (G2 + kappa**2) * np.exp(-G2 * smear**2 / 2)
for x, y, z in ((0.5, 0.5, 0.5), (0.5, 0.0, 0.0), (0.3, 0.4, 0.2)):
    fourier = np.sum(coefficient * np.cos(2 * pi * (gx * x + gy * y + gz * z)))
    d = L * np.sqrt((gx - x) ** 2 + (gy - y) ** 2 + (gz - z) ** 2)
    clouds = np.sum(L**3 * kappa**2 * np.exp(-kappa * d) / (4 * pi * d))
    clouds *= np.exp((kappa * smear) ** 2 / 2)
    assert abs(fourier - clouds) < 1e-5


def cloud_charge(r_over_lambda):
    return 1 - (1 + r_over_lambda) * np.exp(-r_over_lambda)


for upper in (1.0, 2.5, 40.0):
    direct = quad(lambda t: t * np.exp(-t), 0, upper)[0]
    assert abs(direct - cloud_charge(upper)) < 1e-8
half_cloud = brentq(lambda t: cloud_charge(t) - 0.5, 0.1, 5)


# ---------- nonlinear TF in a neutral sphere of the cell's volume ----------
def sphere_charges(cell):
    """Return sphere radius and enclosed charge: nonlinear TF, linear TF."""
    R = cell * (3 / (4 * pi)) ** (1 / 3)
    fermi_energy = ((3 * pi**2) ** (1 / 3) / cell) ** 2 / 2
    strength = 8 * np.sqrt(2) / (3 * pi)

    # variable s = sqrt(r) removes the singularity at the donor
    def rhs(s, f):
        return np.vstack((2 * s * f[1],
                          2 * strength * np.maximum(f[0], 0) ** 1.5))

    def ends(left, right):
        return np.array([left[0] - 1, right[1] - right[0] / R])

    s = np.linspace(0, np.sqrt(R), 201)
    r = s**2
    guess = np.vstack((1 / (1 + r) ** 2 + fermi_energy * r,
                       -2 / (1 + r) ** 3 + fermi_energy))
    solution = solve_bvp(rhs, ends, s, guess, tol=1e-8, max_nodes=20000)
    assert solution.success

    def nonlinear(radius):
        psi, slope = solution.sol(np.sqrt(radius))
        return 1 - psi + radius * slope

    q = 1 / (C * np.sqrt(cell))
    sh, ch = np.sinh(q * R), np.cosh(q * R)
    B = (q * R * sh - ch) / (q * R * ch - sh)

    def linear(radius):
        t = q * radius
        return (1 - np.cosh(t) + B * np.sinh(t)
                + t * (np.sinh(t) - B * np.cosh(t)))

    return R, nonlinear, linear


def excess_charges(cell):
    """Charge inside half the sphere radius, above the uniform value 1/8."""
    R, nonlinear, linear = sphere_charges(cell)
    return nonlinear(R / 2) - 0.125, linear(R / 2) - 0.125


small_cells = (0.05, 0.1)
small_ratio = []
for cell in small_cells:
    full, lin = excess_charges(cell)
    small_ratio.append(full / lin)
deviation = [abs(x - 1) for x in small_ratio]
assert deviation[0] < 0.03                      # linear TF approaches nonlinear TF for L << a
assert 1.5 < deviation[1] / deviation[0] < 2.3  # error is first order in L/a
excess_full, excess_linear = excess_charges(L)

large_cells = (50.0, 200.0)
half_full, half_linear = [], []
for cell in large_cells:
    R, nonlinear, linear = sphere_charges(cell)
    half_full.append(brentq(lambda r: nonlinear(r) - 0.5, 1e-3, 0.9 * R))
    half_linear.append(brentq(lambda r: linear(r) - 0.5, 1e-3, 0.9 * R))
assert abs(half_full[1] / half_full[0] - 1) < 0.05   # stops growing
assert half_linear[1] / half_linear[0] > 1.8         # square-root growth

# ---------- Lindhard response at the shortest reciprocal vector ----------
G1 = 2 * pi / L
x = G1 / (2 * kF)
assert x > 1
q = 2 * x                                    # wavevector in units of k_F
response = quad(lambda z: (1 - z**2) / (2 * pi**2) / (q**2 / 2 + q * z),
                -1, 1, epsabs=1e-11)[0]      # second-order perturbation theory
lindhard = response * pi**2                  # ratio to the TF response
closed = 0.5 + (1 - x**2) / (4 * x) * np.log(abs((1 + x) / (1 - x)))
assert abs(lindhard - closed) < 1e-7
assert lindhard < 0.5
amp_TF = kappa**2 / (G1**2 + kappa**2)
amp_lindhard = kappa**2 * lindhard / (G1**2 + kappa**2 * lindhard)

# ---------- output ----------
lam_nm = lam * a_nm
lam_clamped_nm = C * np.sqrt(bohr_nm * eps_clamped / mass * L_nm)
print(f"coefficient C, formula: {C:.5f}")
print(f"coefficient C, numerical Fermi integral: {lam_numeric/np.sqrt(L):.5f}")
print(f"effective mass (rough input): {mass:.2f} electron masses")
print(f"static dielectric constant (rough input): {eps_static:.1f}")
print(f"clamped-ion dielectric constant (rough input): {eps_clamped:.1f}")
print(f"band gap (rough input): {gap_eV:.1f} eV")
print(f"cell side L (chosen): {L_nm:.2f} nm")
print(f"effective Bohr radius a: {a_nm:.3f} nm")
print(f"L/a: {L:.3f}")
print(f"carrier density: {1e21/L_nm**3:.3e} cm^-3")
print(f"Fermi wavevector: {kF/a_nm:.3f} nm^-1")
print(f"Fermi energy: {EF*unit_eV:.3f} eV")
print(f"screening length lambda: {lam_nm:.3f} nm = {lam_nm/bohr_nm:.2f} bohr")
print(f"lambda/L: {lam/L:.3f}")
print(f"L/a at which lambda = L/2: {4*C**2:.4f}")
print(f"cloud charge within lambda: {cloud_charge(1.0):.4f}")
print(f"half-charge radius of one cloud: {half_cloud:.4f} lambda")
print(f"half-charge radius, example: {half_cloud*lam_nm:.3f} nm")
print(f"radius where bare potential = E_F: {a_nm/EF:.3f} nm")
for cell, ratio in zip(small_cells, small_ratio):
    print(f"excess charge, nonlinear/linear, L/a={cell:.2f}: {ratio:.4f}")
print(f"excess charge in half radius, example, linear: {excess_linear:.4f}")
print(f"excess charge in half radius, example, nonlinear: {excess_full:.4f}")
print(f"their ratio nonlinear/linear: {excess_full/excess_linear:.3f}")
for cell, full, lin in zip(large_cells, half_full, half_linear):
    print(f"half-charge radius, L/a={cell:.0f}: "
          f"nonlinear {full:.3f} a, linear {lin:.3f} a")
print(f"shortest reciprocal vector / 2k_F: {x:.4f}")
print(f"Lindhard/TF response there: {lindhard:.4f}")
print(f"relative density component there, TF: {amp_TF:.4f}")
print(f"relative density component there, Lindhard: {amp_lindhard:.4f}")
print(f"lambda, fully spin-polarised: {lam_polarised*a_nm:.3f} nm")
print(f"lambda, with local exchange: {lam_exchange*a_nm:.3f} nm")
print(f"thermal energy at {temperature:.0f} K: {kT*unit_eV:.4f} eV")
print(f"lambda at {temperature:.0f} K: {lam_warm*a_nm:.4f} nm "
      f"(T=0: {lam_nm:.4f} nm)")
print(f"nonparabolicity alpha (two-band estimate): {alpha_per_eV:.3f} eV^-1")
print(f"Fermi energy, nonparabolic: {EF_nonpar*unit_eV:.3f} eV")
print(f"lambda, nonparabolic: {lam_nonpar*a_nm:.3f} nm")
print(f"lambda, clamped ions: {lam_clamped_nm:.3f} nm")
print("all assertions hold")
```

Printed output:

```
coefficient C, formula: 0.50386
coefficient C, numerical Fermi integral: 0.50388
effective mass (rough input): 0.28 electron masses
static dielectric constant (rough input): 8.5
clamped-ion dielectric constant (rough input): 3.7
band gap (rough input): 3.4 eV
cell side L (chosen): 2.00 nm
effective Bohr radius a: 1.606 nm
L/a: 1.245
carrier density: 1.250e+20 cm^-3
Fermi wavevector: 1.547 nm^-1
Fermi energy: 0.326 eV
screening length lambda: 0.903 nm = 17.07 bohr
lambda/L: 0.452
L/a at which lambda = L/2: 1.0155
cloud charge within lambda: 0.2642
half-charge radius of one cloud: 1.6783 lambda
half-charge radius, example: 1.516 nm
radius where bare potential = E_F: 0.520 nm
excess charge, nonlinear/linear, L/a=0.05: 1.0123
excess charge, nonlinear/linear, L/a=0.10: 1.0238
excess charge in half radius, example, linear: 0.0918
excess charge in half radius, example, nonlinear: 0.1093
their ratio nonlinear/linear: 1.191
half-charge radius, L/a=50: nonlinear 1.667 a, linear 5.980 a
half-charge radius, L/a=200: nonlinear 1.667 a, linear 11.959 a
shortest reciprocal vector / 2k_F: 1.0155
Lindhard/TF response there: 0.4626
relative density component there, TF: 0.1105
relative density component there, Lindhard: 0.0543
lambda, fully spin-polarised: 1.138 nm
lambda, with local exchange: 0.843 nm
thermal energy at 300 K: 0.0259 eV
lambda at 300 K: 0.9055 nm (T=0: 0.9031 nm)
nonparabolicity alpha (two-band estimate): 0.152 eV^-1
Fermi energy, nonparabolic: 0.311 eV
lambda, nonparabolic: 0.863 nm
lambda, clamped ions: 0.596 nm
all assertions hold
```
